**Winding of det r against the torus Chern number in a disordered magnetic film**

The program computes W, the winding of the phase of det r as the transverse twist φ advances by 2π, where r is the reflection matrix of the left contact. It asserts that W equals the Chern number C, obtained independently from link determinants on a twisted torus with the same disorder: both are 0 at exchange energy g = 10 meV and 1 at g = 75 meV. It also asserts the determinant identity, current conservation, the edge-level count and the charge carried through a cut, which comes out as −0.998 electrons. The winding changes at a zero of det r, found at g = 41.1 meV for the disordered sample and 43.4 meV for the clean one, where one channel is fully transmitted and the phase circulation is +1. The windings at g = 10 and 75 meV are unchanged by doubling the length, halving the lattice cell and drawing ten other disorder samples; at 75 meV the winding is also unchanged for much weaker and much stronger contacts. In the four-band film with surface asymmetry, particle-hole asymmetry and exchange fluctuations, the windings are 0, 1 and −1 at g = 10, 75 and −75 meV.

## Program and output

```python
"""
Result under test: for a disordered insulating cylinder between two contacts,
    W = (1/2pi) * (change of arg det r as the transverse twist phi goes 0 -> 2pi)
equals the Chern number C of the occupied states, provided transmission is small.
r: reflection matrix of the left contact at Fermi energy 0.
C = (i/2pi) * integral dtheta dphi Tr P [dP/dtheta, dP/dphi], from a torus with
twists theta (x) and phi (y), evaluated with link determinants.
Model: magnetic topological-insulator film. Energies in eV, lengths in nm.
exchange g, hybridization m0, active block: hbar v (ky sx + kx sy) + (m0-g+B k^2) sz.
Contacts: self-energy -i*gamma on every orbital of the first and last slice.
"""
import numpy as np
from scipy import constants, optimize

HBAR_V, B_MASS, M0, CELL = 0.30, 0.30, 0.040, 3.0
WIDTH_DISORDER = 0.080
NX, NY = 16, 10
G_WEAK, G_STRONG = 0.010, 0.075
GAMMA = HBAR_V / CELL

s0 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0])


def dag(a):
    return np.conj(np.swapaxes(a, -1, -2))


def make_sample(potential, exchange, cell=CELL, full_film=False,
                asymmetry=0.0, ph_term=0.0, exchange_noise=None):
    """Return slice Hamiltonians, transverse seam hop, longitudinal hop."""
    if full_film:   # basis: (top, bottom) x (spin up, spin down)
        dirac_x, dirac_y = -np.kron(sz, sy), np.kron(sz, sx)
        mass_op, exch_op = np.kron(sx, s0), np.kron(s0, sz)
        extra = asymmetry * np.kron(sz, s0)
    else:
        dirac_x, dirac_y, mass_op, exch_op = sy, sx, sz, -sz
        extra = 0.0 * sz
    one = np.eye(len(mass_op))
    b, d = B_MASS / cell**2, ph_term / cell**2
    onsite = (M0 + 4 * b) * mass_op + exchange * exch_op + extra + 4 * d * one
    hop_x = 0.5j * HBAR_V / cell * dirac_x - b * mass_op - d * one
    hop_y = 0.5j * HBAR_V / cell * dirac_y - b * mass_op - d * one
    ny = potential.shape[1]
    up = np.kron(np.eye(ny, k=-1), hop_y)
    base = np.kron(np.eye(ny), onsite) + up + dag(up)
    slices = np.array([base + np.kron(np.diag(v), one) for v in potential])
    if exchange_noise is not None:
        slices = slices + np.array([np.kron(np.diag(v), exch_op)
                                    for v in exchange_noise])
    corner = np.zeros((ny, ny))
    corner[0, -1] = 1.0
    return slices, np.kron(corner, hop_y), np.kron(np.eye(ny), hop_x)


def reflection(sample, phi, gamma=GAMMA):
    """Reflection matrices for an array of twists, by slice recursion."""
    slices, seam, hop = sample
    twisted = np.exp(1j * np.asarray(phi))[:, None, None] * seam
    twisted = twisted + dag(twisted)
    one = np.eye(len(hop))
    sigma = -1j * gamma * one
    for h in slices[:0:-1]:
        sigma = dag(hop) @ np.linalg.inv(-h - twisted - sigma) @ hop
    x = -slices[0] - twisted - sigma
    return (x - 1j * gamma * one) @ np.linalg.inv(x + 1j * gamma * one)


def phase_winding(z):
    steps = np.angle(np.roll(z, -1) / z)
    return int(np.rint(steps.sum() / (2 * np.pi))), np.abs(steps).max()


def grid(n):
    return 2 * np.pi * (np.arange(n) + 0.5) / n


def max_transmission(r):
    return np.linalg.eigvalsh(np.eye(r.shape[-1]) - dag(r) @ r).max()


def scan(sample, n_phi=48, gamma=GAMMA):
    """Winding, largest transmission eigenvalue, largest phase step."""
    r = reflection(sample, grid(n_phi), gamma)
    w, step = phase_winding(np.linalg.det(r))
    return w, max_transmission(r), step


def full_hamiltonian(sample, phi, theta=None):
    slices, seam, hop = sample
    nx, n = len(slices), len(hop)
    h = np.zeros((nx, n, nx, n), complex)
    tw = np.exp(1j * phi) * seam
    for i in range(nx):
        h[i, :, i, :] = slices[i] + tw + dag(tw)
        if i + 1 < nx:
            h[i + 1, :, i, :] = hop
            h[i, :, i + 1, :] = dag(hop)
    if theta is not None:
        h[0, :, -1, :] = np.exp(1j * theta) * hop
        h[-1, :, 0, :] = dag(np.exp(1j * theta) * hop)
    return h.reshape(nx * n, nx * n)


def torus_chern(sample, n=6):
    """Chern number, largest plaquette phase, smallest distance of a level to E=0."""
    angles = 2 * np.pi * np.arange(n) / n
    occ, nearest = {}, np.inf
    for i, theta in enumerate(angles):
        for j, phi in enumerate(angles):
            e, u = np.linalg.eigh(full_hamiltonian(sample, phi, theta))
            half = len(e) // 2
            assert e[half - 1] < 0 < e[half]
            nearest = min(nearest, -e[half - 1], e[half])
            occ[i, j] = u[:, :half].copy()

    def link(p, q):
        return np.linalg.slogdet(dag(occ[p]) @ occ[q])[0]
    flux = []
    for i in range(n):
        for j in range(n):
            a, b = (i, j), ((i + 1) % n, j)
            c, d = ((i + 1) % n, (j + 1) % n), (i, (j + 1) % n)
            flux.append(np.angle(link(a, b) * link(b, c) * link(c, d) * link(d, a)))
    total = -np.sum(flux) / (2 * np.pi)
    assert abs(total - np.rint(total)) < 1e-6
    return int(np.rint(total)), np.abs(flux).max(), nearest


def locate_zero(potential):
    """Find exchange and twist where det r vanishes; return its circulation too."""
    lo, hi = G_WEAK, G_STRONG
    w_lo = scan(make_sample(potential, lo))[0]
    for _ in range(7):
        mid = 0.5 * (lo + hi)
        if scan(make_sample(potential, mid))[0] == w_lo:
            lo = mid
        else:
            hi = mid

    def det_at(g, phi):
        return np.linalg.det(reflection(make_sample(potential, g), [phi]))[0]
    g0 = 0.5 * (lo + hi)
    phis = grid(48)
    dets = np.linalg.det(reflection(make_sample(potential, g0), phis))
    start = [g0 / 0.01, phis[np.argmin(np.abs(dets))]]

    def equations(v):
        z = det_at(0.01 * v[0], v[1])
        return [z.real, z.imag]
    sol = optimize.root(equations, start, tol=1e-12)
    g, phi = 0.01 * sol.x[0], sol.x[1]
    loop = np.array([det_at(g + 3e-4 * np.cos(t), phi + 0.03 * np.sin(t))
                     for t in grid(24)])
    r = reflection(make_sample(potential, g), [phi])
    phi = (phi + np.pi) % (2 * np.pi) - np.pi
    return g, phi, abs(np.linalg.det(r)[0]), max_transmission(r), phase_winding(loop)[0]


rng = np.random.default_rng(7)
long_potential = WIDTH_DISORDER * (rng.random((2 * NX, NY)) - 0.5)
potential = long_potential[:NX]
weak = make_sample(potential, G_WEAK)
strong = make_sample(potential, G_STRONG)

print(f"hbar v = {HBAR_V:.2f} eV nm, B = {B_MASS:.2f} eV nm^2")
print(f"hybridization m0 = {1e3*M0:.0f} meV, cell = {CELL:.1f} nm")
print(f"length = {NX*CELL:.0f} nm, circumference = {NY*CELL:.0f} nm")
print(f"disorder full width = {1e3*WIDTH_DISORDER:.0f} meV, "
      f"sample rms = {1e3*potential.std():.1f} meV")
print(f"contact gamma = {1e3*GAMMA:.0f} meV, reflection matrix size = {2*NY}")

# Winding against the Chern number computed from the torus definition
results = {}
for name, g, sample in (("weak", G_WEAK, weak), ("strong", G_STRONG, strong)):
    w, t, step = scan(sample)
    c, flux, nearest = torus_chern(sample)
    assert w == c and step < 1.5 and flux < 2.5 and t < 0.5
    results[name] = (w, nearest)
    print(f"g = {1e3*g:.0f} meV: W = {w}, torus Chern = {c}")
    print(f"  max transmission = {t:.2e}, max phase step = {step:.3f} rad")
    print(f"  max plaquette phase = {flux:.3f} rad, "
          f"nearest level = {1e3*nearest:.1f} meV")
W_STRONG = results["strong"][0]
assert results["weak"][0] == 0 and abs(W_STRONG) == 1

# Determinant identity and current conservation from the full matrix
n_slice = 2 * NY
dim = NX * n_slice
left, right = np.zeros(dim), np.zeros(dim)
left[:n_slice] = 1.0
right[-n_slice:] = 1.0
phi_test = 0.9
h_test = full_hamiltonian(strong, phi_test)
r_test = reflection(strong, [phi_test])[0]
green = np.linalg.inv(-h_test + 1j * GAMMA * np.diag(left + right))
t_test = -2j * GAMMA * green[-n_slice:, :n_slice]
sn, ln = np.linalg.slogdet(-h_test + 1j * GAMMA * np.diag(right - left))
sd, ld = np.linalg.slogdet(-h_test + 1j * GAMMA * np.diag(right + left))
det_error = abs(sn / sd * np.exp(ln - ld) - np.linalg.det(r_test))
flux_error = np.abs(dag(r_test) @ r_test + dag(t_test) @ t_test
                    - np.eye(n_slice)).max()
assert det_error < 1e-8 and flux_error < 1e-8
print(f"determinant identity error = {det_error:.1e}")
print(f"current conservation error = {flux_error:.1e}")

# Closed cylinder: edge-level crossings and charge carried through the middle cut
theta_left = np.repeat((np.arange(NX) < NX // 2).astype(float), n_slice)
phis = grid(24)
charge, transport, numer, denom = [], 0.0, [], []
for phi in phis:
    h = full_hamiltonian(strong, phi)
    e, u = np.linalg.eigh(h)
    o, v = u[:, e < 0], u[:, e >= 0]
    charge.append(np.sum(theta_left[:, None] * np.abs(o)**2))
    dseam = 1j * np.exp(1j * phi) * strong[1]
    dseam = dseam + dag(dseam)
    dh_o = (dseam @ o.reshape(NX, n_slice, -1)).reshape(dim, -1)
    a = dag(o) @ (theta_left[:, None] * v)
    bmat = (dag(v) @ dh_o).T
    gap = e[e < 0][:, None] - e[e >= 0][None, :]
    transport += 2 * np.sum(a * bmat / gap).real * 2 * np.pi / len(phis)
    numer.append(np.linalg.slogdet(-h + 1j * GAMMA * np.diag(right - left))[0])
    denom.append(np.linalg.slogdet(-h + 1j * GAMMA * np.diag(right + left))[0])
jumps = np.rint(np.roll(charge, -1) - np.array(charge))
n_left = -int(jumps.sum())
w_num, w_den = phase_winding(np.array(numer))[0], phase_winding(np.array(denom))[0]
assert n_left == -W_STRONG and w_num == W_STRONG and w_den == 0
# tolerance: edge states reach the cut with a small but finite tail
assert abs(transport - n_left) < 0.05
print(f"net upward left-edge crossings = {n_left}")
print(f"smooth change of left charge = {transport:.4f} electrons")
print(f"winding of numerator = {w_num}, of denominator = {w_den}")

# Independence of contact strength
for gamma in (0.01, 1.0):
    w, t, step = scan(strong, 96, gamma)
    assert w == W_STRONG and step < 2.0
    print(f"gamma = {1e3*gamma:.0f} meV: W = {w}, max transmission = {t:.2e}")

# Scan through the transition
for g in (0.020, 0.030, 0.035, 0.040, 0.045, 0.060):
    w, t, _ = scan(make_sample(potential, g))
    print(f"scan g = {1e3*g:.0f} meV: W = {w}, max transmission = {t:.3e}")

# The winding changes at a zero of det r, where one channel is fully open
for name, pot in (("clean", 0 * potential), ("disordered", potential)):
    g, phi, size, t, circ = locate_zero(pot)
    assert size < 1e-8 and abs(t - 1) < 1e-8
    assert circ == W_STRONG and G_WEAK < g < G_STRONG
    print(f"{name} zero: g = {1e3*g:.2f} meV, phi = {phi:.3f} rad")
    print(f"  |det r| = {size:.1e}, transmission = {t:.6f}, circulation = {circ}")

# Convergence with length and with the lattice cell, same physical potential
for g, expected in ((G_WEAK, 0), (G_STRONG, W_STRONG)):
    ts = []
    for nx in (NX // 2, NX, 2 * NX):
        w, t, _ = scan(make_sample(long_potential[:nx], g))
        ts.append(t)
        if nx >= NX:
            assert w == expected
    assert ts[0] > ts[1] > ts[2]
    print(f"g = {1e3*g:.0f} meV, max transmission at {NX*CELL/2:.0f}, "
          f"{NX*CELL:.0f}, {2*NX*CELL:.0f} nm:")
    print("  " + ", ".join(f"{t:.2e}" for t in ts))
    fine = make_sample(np.kron(potential, np.ones((2, 2))), g, cell=CELL / 2)
    w, t, _ = scan(fine, 48, 2 * GAMMA)
    assert w == expected
    print(f"  cell {CELL/2:.1f} nm: W = {w}, shift of W = {w-expected}, "
          f"max transmission = {t:.2e}")

# Other disorder samples
n_samples, agree = 10, 0
for _ in range(n_samples):
    pot = WIDTH_DISORDER * (rng.random((NX, NY)) - 0.5)
    agree += (scan(make_sample(pot, G_WEAK))[0] == 0
              and scan(make_sample(pot, G_STRONG))[0] == W_STRONG)
assert agree == n_samples
print(f"other samples with the same two windings = {agree} of {n_samples}")

# Effects left out of the two-band block, sized in the four-band film
ASYM, PH, EXCH_WIDTH = 0.010, 0.10, 0.040
noise = EXCH_WIDTH * (rng.random((NX, NY)) - 0.5)
print(f"film: asymmetry = {1e3*ASYM:.0f} meV, D = {PH:.2f} eV nm^2, "
      f"exchange spread = {1e3*EXCH_WIDTH:.0f} meV")
for g, expected in ((G_WEAK, 0), (G_STRONG, W_STRONG), (-G_STRONG, -W_STRONG)):
    film = make_sample(potential, g, full_film=True, asymmetry=ASYM,
                       ph_term=PH, exchange_noise=noise)
    w, t, _ = scan(film)
    assert w == expected
    print(f"  film g = {1e3*g:.0f} meV: W = {w}, max transmission = {t:.2e}")
critical = np.linalg.eigvalsh(M0 * sx + ASYM * sz)[-1]
gamma_point = (M0 * np.kron(sx, s0) + ASYM * np.kron(sz, s0)
               + critical * np.kron(s0, sz))
assert np.abs(np.linalg.eigvalsh(gamma_point)).min() < 1e-12
print(f"clean critical exchange shift by asymmetry = {1e3*(critical-M0):.2f} meV")
kt = constants.k * 1.0 / constants.e
level = results["strong"][1]
print(f"thermal energy at 1 K = {1e3*kt:.4f} meV")
print(f"nearest torus level / thermal energy at 1 K = {level/kt:.0f}")
print(f"Hall conductance magnitude = "
      f"{abs(W_STRONG)*constants.e**2/constants.h*1e6:.3f} microsiemens")
print("no test failed")
```

It prints:

```
hbar v = 0.30 eV nm, B = 0.30 eV nm^2
hybridization m0 = 40 meV, cell = 3.0 nm
length = 48 nm, circumference = 30 nm
disorder full width = 80 meV, sample rms = 23.0 meV
contact gamma = 100 meV, reflection matrix size = 20
g = 10 meV: W = 0, torus Chern = 0
  max transmission = 6.55e-04, max phase step = 0.006 rad
  max plaquette phase = 0.014 rad, nearest level = 26.3 meV
g = 75 meV: W = 1, torus Chern = 1
  max transmission = 4.34e-05, max phase step = 0.141 rad
  max plaquette phase = 0.179 rad, nearest level = 34.7 meV
determinant identity error = 3.3e-13
current conservation error = 4.4e-16
net upward left-edge crossings = -1
smooth change of left charge = -0.9983 electrons
winding of numerator = 1, of denominator = 0
gamma = 10 meV: W = 1, max transmission = 1.68e-04
gamma = 1000 meV: W = 1, max transmission = 7.56e-04
scan g = 20 meV: W = 0, max transmission = 9.032e-03
scan g = 30 meV: W = 0, max transmission = 1.373e-01
scan g = 35 meV: W = 0, max transmission = 4.717e-01
scan g = 40 meV: W = 0, max transmission = 9.705e-01
scan g = 45 meV: W = 1, max transmission = 7.137e-01
scan g = 60 meV: W = 1, max transmission = 8.973e-03
clean zero: g = 43.44 meV, phi = 0.000 rad
  |det r| = 1.0e-16, transmission = 1.000000, circulation = 1
disordered zero: g = 41.14 meV, phi = -0.072 rad
  |det r| = 7.2e-16, transmission = 1.000000, circulation = 1
g = 10 meV, max transmission at 24, 48, 96 nm:
  3.65e-02, 6.55e-04, 2.04e-07
  cell 1.5 nm: W = 0, shift of W = 0, max transmission = 2.17e-04
g = 75 meV, max transmission at 24, 48, 96 nm:
  3.14e-02, 4.34e-05, 8.44e-11
  cell 1.5 nm: W = 1, shift of W = 0, max transmission = 7.10e-05
other samples with the same two windings = 10 of 10
film: asymmetry = 10 meV, D = 0.10 eV nm^2, exchange spread = 40 meV
  film g = 10 meV: W = 0, max transmission = 4.69e-04
  film g = 75 meV: W = 1, max transmission = 3.72e-05
  film g = -75 meV: W = -1, max transmission = 3.72e-05
clean critical exchange shift by asymmetry = 1.23 meV
thermal energy at 1 K = 0.0862 meV
nearest torus level / thermal energy at 1 K = 403
Hall conductance magnitude = 38.740 microsiemens
no test failed
```
